# Does a four-wave mixing beat prove that transitions share a state?

## Question

I measure two-pulse four-wave mixing on localized excitons in a GaAs quantum well. A slow detector collects the signal in the direction $2\mathbf k_2-\mathbf k_1$, and I scan the delay $\tau$ between the pulses. Two lines lie inside the pulse spectrum, and the signal oscillates with $\tau$ at exactly their splitting. May I conclude that the two transitions have a common ground state, or could two unrelated excitons give the same trace? If they could, which measurement would tell the cases apart?

## Answer

The beat alone does not allow that conclusion. Two unrelated excitons radiate two fields, and a detector that receives both in one spatial mode responds to the square of their sum. To see what this does to the delay scan, calculate both cases with the same pulses.

I set $\hbar=1$. Pulse 1 arrives at time $-\tau$ and pulse 2 at time 0, with $\tau>0$, and emission is observed at $t>0$. The pulses are short compared with the beat period, the rotating-wave approximation holds, and every optical coherence decays at the same rate $\gamma$. The lines are at $\omega_a$ and $\omega_b=\omega_a+\Delta$.

### One two-level emitter

A resonant pulse of area $\theta$ and phase $\phi$ acts as

$$U=\cos\tfrac{\theta}{2}+i\sin\tfrac{\theta}{2}\left(e^{i\phi}|1\rangle\langle0|+e^{-i\phi}|0\rangle\langle1|\right).$$

The wanted signal is the part of the emission with phase $2\phi_2-\phi_1$. For many emitters spread over many wavelengths, this part leaves in the direction $2\mathbf k_2-\mathbf k_1$. One or two emitters form no such beam, and the same part must be selected by phase cycling or heterodyne detection. After pulse 1, the density-matrix element that carries $-\phi_1$ is

$$\rho_{01}=\langle0|U|0\rangle\langle1|U|0\rangle^*=-\tfrac{i}{2}\sin\theta_1\,e^{-i\phi_1}.$$

During the delay it acquires the factor $e^{i\omega_j\tau-\gamma\tau}$. Pulse 2 converts it into the radiating element $\rho_{10}$ with the factor

$$\langle1|U|0\rangle\langle1|U^\dagger|0\rangle=(i\sin\tfrac{\theta_2}{2}e^{i\phi_2})(-i\sin\tfrac{\theta_2}{2}e^{i\phi_2})=\sin^2\tfrac{\theta_2}{2}\,e^{2i\phi_2}.$$

Afterwards $\rho_{10}$ evolves as $e^{-i\omega_jt-\gamma t}$. Dropping the selected pulse phases and the common dipole factor, the emitted field is

$$P_j=-\tfrac{i}{2}\sin\theta_1\sin^2\tfrac{\theta_2}{2}\;e^{-i\omega_j(t-\tau)-\gamma(t+\tau)} .$$

The frequency multiplies $t-\tau$ because pulse 2 reverses the phase accumulated during the delay.

### Two independent emitters

Let the emitters have equal dipoles and be collected equally, with no extra relative phase. With $K=\frac14\sin^2\theta_1\sin^4\frac{\theta_2}{2}$,

$$|P_a+P_b|^2=2K e^{-2\gamma(t+\tau)}\left[1+\cos\Delta(t-\tau)\right].$$

The slow detector integrates over $t$. The cosine term needs

$$\int_0^\infty e^{-2\gamma t}\cos\Delta(t-\tau)\,dt=\mathrm{Re}\,\frac{e^{-i\Delta\tau}}{2\gamma-i\Delta}=\frac{\cos(\Delta\tau-\varphi)}{\sqrt{4\gamma^2+\Delta^2}},\qquad \tan\varphi=\frac{\Delta}{2\gamma},$$

and the constant term gives $1/2\gamma$. Therefore

$$S(\tau)=\frac{K}{\gamma}e^{-2\gamma\tau}\left[1+v\cos(\Delta\tau-\varphi)\right],\qquad v=\frac{2\gamma}{\sqrt{4\gamma^2+\Delta^2}} .$$

This trace beats at $\Delta$ although neither emitter knows of the other. If the two intensities are added instead of the fields, the cosine is absent and so is the beat. For $\Delta\gg2\gamma$ the depth falls as $2\gamma/\Delta$, since the detector then averages over many oscillations within the signal's lifetime.

### A shared ground state

Now let one ground state $|0\rangle$ connect to $|a\rangle$ and $|b\rangle$, a V system. The pulses couple $|0\rangle$ only to the bright state $|B\rangle=\sqrt{f_a}|a\rangle+\sqrt{f_b}|b\rangle$, with $f_a+f_b=1$, and $\theta$ is the area for that transition.

Pulse 1 creates $|0\rangle\langle B|$ with the same prefactor as before. After the delay, the bra is $e^{-\gamma\tau}\sum_j\sqrt{f_j}e^{i\omega_j\tau}\langle j|$. Pulse 2 can bring the bra back to $\langle0|$ only through its component along $\langle B|$, which is

$$G^*(\tau)=\sum_jf_je^{i\omega_j\tau-\gamma\tau}.$$

The result is $|B\rangle\langle0|$. Detected along the excitation polarization, it radiates in proportion to $G(t)=\sum_jf_je^{-i\omega_jt-\gamma t}$. Hence

$$P_V=-\tfrac{i}{2}\sin\theta_1\sin^2\tfrac{\theta_2}{2}\;G(t)\,G^*(\tau).$$

Integration over $t$ leaves the delay dependence

$$|G(\tau)|^2=e^{-2\gamma\tau}\left[f_a^2+f_b^2+2f_af_b\cos\Delta\tau\right].$$

Here the beat is in the strength of the emission itself. It survives if an analyser passes only one of the two transitions. For the independent pair, isolating one emitter removes the beat.

The frequency and the decay $e^{-2\gamma\tau}$ are the same in both cases. The depths can also be made equal. With $r=f_b/f_a$, the V depth is $2r/(1+r^2)$, and setting it equal to $v$ gives

$$r=\frac{1-\sqrt{1-v^2}}{v}.$$

The scaled traces then differ by a delay shift $\varphi/\Delta$ and nothing else.

### What the depth can tell you

For any set of independent emitters with common $\gamma$, the total field has the form $e^{-\gamma(t+\tau)}F(t-\tau)$. Put $s=t-\tau$, so that $t+\tau=s+2\tau$:

$$S(\tau)=e^{-4\gamma\tau}\int_{-\tau}^{\infty}e^{-2\gamma s}|F(s)|^2ds .$$

Only the lower limit of the integral depends on $\tau$, so

$$\frac{d}{d\tau}\left[e^{4\gamma\tau}S\right]=e^{2\gamma\tau}|F(-\tau)|^2\ge0 .$$

The independent beat thus comes from the edge of the time window, the moment at which emission starts. Apply the inequality to a trace $e^{-2\gamma\tau}[1+v'\cos(\Delta\tau-\varphi')]$ seen over at least one period. With $x=\Delta\tau-\varphi'$ it requires

$$2\gamma+v'(2\gamma\cos x-\Delta\sin x)\ge0 .$$

The bracket reaches $-\sqrt{4\gamma^2+\Delta^2}$, so $v'\le2\gamma/\sqrt{4\gamma^2+\Delta^2}$. A deeper beat excludes independent emitters under these assumptions. A shallower one leaves the matter open.

Inhomogeneous broadening sharpens the distinction. In a broad ensemble $F(s)$ is concentrated near $s=0$, which is a photon echo at $t=\tau$. Once $\tau$ exceeds the echo's width, moving the lower limit adds almost nothing and the independent beat dies. In a V system whose two lines shift together, the factor $G^*(\tau)$ remains. For a Gaussian standard deviation of 0.00005 eV, equal to the splitting used below, and delays of one to two periods, the contrast of $e^{4\gamma\tau}S$ is 0.0000 for the pair and 1.0000 for an equal-strength V system.

### Numbers for localized excitons

Take a photon energy of 1.65 eV (751 nm), $\Delta=0.00005$ eV and $\gamma=0.00001$ eV. The independent pair is two islands excited along a common linear axis, so that each contributes one line. The V system is the fine-structure doublet of one island, excited at an angle $\alpha$ to its axes, so that $r=\tan^2\alpha$. With so few emitters the signal is selected by phase, not by direction, and $S$ is the time integral of the squared magnitude of the selected field. A directional measurement on many islands can bring in the inhomogeneous broadening discussed above.

Since $\Delta/\gamma=5$, the pair has

$$v=\frac{2}{\sqrt{4+25}}=0.371,\qquad \varphi=\arctan2.5=68.2^\circ .$$

The beat period is 82.7 ps, so the delay shift is $82.7\times68.2/360=15.7$ ps. At $\alpha=45^\circ$ the V system beats with depth 1, which exceeds the limit of 0.371. At $\alpha=23.7^\circ$, where $r=0.193$, its depth is also 0.371. The beat phase would still separate these two models, provided that zero delay is known to much better than 15.7 ps and that the two islands' fields are collected with no extra relative phase. Such a phase adds directly to $\varphi$ and could imitate the V system.

### Measurements that separate the cases

Both tests below are for lines without inhomogeneous broadening. In a broad ensemble the echo moves with the delay in either case. Slow wandering of a single island's lines can likewise make the V crests depend on the delay, if the selected field is averaged over the wandering.

**Resolve the signal in real time.** For the pair, crests satisfy

$$\frac{d}{dt}\left\{e^{-2\gamma t}[1+\cos\Delta(t-\tau)]\right\}=0 .$$

With $y=\Delta(t-\tau)$ this reads $2\gamma(1+\cos y)=-\Delta\sin y$, or $\tan(y/2)=-2\gamma/\Delta$. The crests lie at

$$t=\tau-\frac{2}{\Delta}\arctan\frac{2\gamma}{\Delta}+nT,\qquad T=\frac{2\pi}{\Delta},$$

where $n$ is an integer. They move with the delay. For the V system the time profile is $|G(t)|^2$, whatever the delay.

In the example damping advances the crests by 10.0 ps. At $\tau=110$ ps the pair's first crest is at $110-82.7-10.0=17.3$ ps, and at $\tau=130$ ps it is at 37.3 ps. The equal-strength V system has its first crest at 72.7 ps for both delays.

**Or resolve it in a spectrometer.** The Fourier transform of each independent field contains $1/[\gamma-i(\omega-\omega_j)]$. The cross term therefore beats as $\cos(\Delta\tau-\beta)$ with

$$\beta(\omega)=\arctan\frac{\omega-\omega_a}{\gamma}-\arctan\frac{\omega-\omega_b}{\gamma}.$$

In the example $\beta$ is $78.7^\circ$ on either line and $136.4^\circ$ midway between them. An extra relative phase between the two collected fields would shift all these values equally, so what distinguishes the independent pair from the V system is the variation of $\beta$ with detection energy, not a single value. The V signal factorizes, so its beat phase is zero at every detection energy. Reproducing these values of $\beta$ needs a resolution finer than the linewidth, because a coarser spectrometer mixes signals with different $\beta$.

### What "sharing a state" means here

Two independent excitons also have a joint ground state, $|00\rangle$, from which both transitions start. Why is there no V signal?

Consider small areas. Pulse 1 creates a coherence in $b$, with factor $-i\theta_1/2$. Pulse 2 turns it into changes $-i\theta_2/2$ in the population of $b$'s ground state and $+i\theta_2/2$ in that of its excited state. The same pulse gives $a$ a coherence $i\theta_2/2$. Emitter $a$ then radiates at $\omega_a$ if $b$ is unexcited, and at $\omega_a+U$ if $b$ is excited, where $U$ is an interaction shift. For pure dephasing, the two contributions sum to

$$-\frac{i\theta_1\theta_2^2}{8}e^{-\gamma(t+\tau)}e^{-i\omega_at+i\omega_b\tau}\left(1-e^{-iUt}\right).$$

For $U=0$ they cancel. If the shifted lines are filtered out, the first contribution remains. Together with its partner ($a\leftrightarrow b$) and the two single-emitter terms, it forms the product $\left(\sum_ie^{-i\omega_it}\right)\left(\sum_je^{i\omega_j\tau}\right)$, which is the V result.

With all emission detected and both pulse areas small, $U=0.00003$ eV gives depth 0.618 and phase $17.5^\circ$, which lie between the values for the independent pair and for the equal-strength V system. That depth rules out independence, yet the excitons are still two separate objects that interact. The experiment thus detects coupling. The real-time and spectrometer tests do not prove the opposite. For this $U$ the signal does not factorize either: its crests still move with the delay, and its beat phase still varies with detection energy. Without broadening or wandering, those signs exclude the simple V system, but they do not establish independence. A common level in one object is one possible origin of a coupling, and identifying it takes further evidence, such as the polarization rules of a fine-structure doublet.

### How far a real sample departs from this

The parameters are rough values for GaAs interface islands near 5 K, not a fit to a sample. The model also assumes a fixed splitting. Suppose each line wanders slowly and independently with a standard deviation of 0.000005 eV. If the lines stay fixed while each selected field is measured, and $S$ is then averaged over the wandering, the pair's depth at a delay of one period falls from 0.371 to 0.264. If the fields themselves are averaged, this value does not apply. Without wandering, warming that doubles $\gamma$ raises the depth to 0.625, although the signal decays faster.

Pulses of 3 ps change the pair's depth only to 0.374, but move its phase from $68.2^\circ$ to $74.6^\circ$, or about 1.5 ps of delay, for areas $\theta_1=0.3\pi$ and $\theta_2=0.5\pi$. The shift depends on the areas: it is about 1.9 ps for small areas and close to zero for $\theta_1=0.5\pi$, $\theta_2=\pi$. For the equal-strength V system the phase stays within $0.1^\circ$ of zero.

Of three further estimates, two are small for these inputs and the dipole coupling is not. A polarizer tilt of $3^\circ$ gives a single island, measured alone, a false V beat of depth about 0.0055. For islands 1000 angstrom apart with a dipole of 15 e angstrom, the static $1/r^3$ formula gives a coupling of 0.5% of the splitting (the value in the output), but this distance is about half a wavelength in GaAs ($kr\approx3$) and the static formula does not hold there. The retarded coupling, including collective decay, is 3 to 4% of the splitting, or about a fifth of $\gamma$. It raises the pair's depth to 0.38–0.40, above the bound, for dipoles perpendicular to the line joining the islands, and lowers it to 0.21–0.31 for dipoles along that line, depending on the pulse areas. Islands this close are not strictly independent. An ideal sech² pulse has negligible power at a biexciton line 0.0035 eV away. Extended excitons in a smooth well may interact more strongly, and the independent-emitter model should not be carried over to them without a separate estimate. The remaining values are in the numerical output below.

## Numbers as computed

```
photon energy 1.65 eV = 751.4 nm
splitting 0.000050 eV, dephasing half-width 0.000010 eV
beat period 82.71 ps, coherence time 65.82 ps
pulse areas 0.30 pi and 0.50 pi
independent pair: beat depth 0.3714
independent pair: beat phase 68.20 deg
independent pair: delay shift 15.67 ps
upper limit of depth for independent emitters 0.3714
depth if the two intensities are added 0.0000
V system at 45 deg: depth 1.0000
V at 45 deg, one transition detected: depth 1.0000
V angle that copies the pair depth 23.69 deg
V strength ratio at that angle 0.1926
V depth at that angle 0.3714
largest mismatch of shifted, scaled traces 1.7e-10
delay 110 ps: first crest, pair 17.27 ps, V 72.70 ps
delay 130 ps: first crest, pair 37.27 ps, V 72.70 ps
crest advance caused by damping 10.02 ps
detection at -0.000100 eV from centre: beat phase pair 3.0 deg, V 0.0 deg
detection at -0.000025 eV from centre: beat phase pair 78.7 deg, V 0.0 deg
detection at +0.000000 eV from centre: beat phase pair 136.4 deg, V 0.0 deg
detection at +0.000025 eV from centre: beat phase pair 78.7 deg, V 0.0 deg
inhomogeneous width (std) 0.000050 eV, delays of 1 to 2 periods:
  contrast of rescaled signal: pair 0.0000, V 1.0000
interaction shift 0.000030 eV: depth 0.6184, phase 17.5 deg
Neglected effects, rough inputs:
pulse length 3.0 ps: pair depth 0.3735, phase 74.64 deg
pulse length 3.0 ps: V depth 0.9998, phase -0.06 deg
wandering 0.000005 eV per line: pair depth at one period 0.2642
biexciton binding 0.0035 eV: relative sech2-pulse power 1.8e-12
polarizer tilt 3.0 deg: false V-beat depth 0.0055
dipole 15 e angstrom, distance 1000 angstrom, permittivity 12.6
  dipole coupling 2.57e-07 eV
  coupling / splitting 0.0051, coupling / half-width 0.0257
thermal energy at 5 K 0.000431 eV
pair depth if warming doubles the half-width 0.6247
```
